# How strong is buoyant mixing in nitrogen at 1 Torr?

**Question.** A reactor for atomic layer deposition is purged with nitrogen at 1 Torr and a mean temperature of 500 K. Two walls 5 cm apart differ in temperature by 100 K. How large is the Rayleigh number, how much mixing does buoyancy cause, and how do the answers change with pressure, size and temperature?

**Answer.** Buoyancy drives the gas, while viscosity and heat conduction oppose the motion. The Rayleigh number compares them:

$$
\mathrm{Ra}=\frac{g\beta\,\Delta T\,L^3}{\nu\alpha}.
$$

Here $g$ is the acceleration of gravity, $\beta$ the thermal expansion coefficient, $\Delta T$ the wall temperature difference, $L$ the wall distance, $\nu$ the kinematic viscosity and $\alpha$ the thermal diffusivity. I treat the nitrogen as a continuous ideal gas that does not slip at the walls. Its properties are taken at the mean temperature $T$, and density variations are kept only in the buoyancy force (the Boussinesq approximation). The neglected effects are sized below.

### The number and its scaling

At fixed pressure $p$, the density of an ideal gas of molecular mass $m$ is $\rho=pm/(k_BT)$, so

$$
\beta=-\frac1\rho\frac{\partial\rho}{\partial T}=\frac1T .
$$

With viscosity $\mu$, thermal conductivity $\kappa$ and heat capacity per mass $c_p$, the definitions $\nu=\mu/\rho$ and $\alpha=\kappa/(\rho c_p)$ give $\nu\alpha=\mu\kappa/(\rho^2c_p)$. A rigid diatomic molecule has $c_p=7k_B/(2m)$. Therefore

$$
\rho^2c_p=\frac{p^2m^2}{k_B^2T^2}\,\frac{7k_B}{2m}=\frac{7mp^2}{2k_BT^2},
\qquad
\mathrm{Ra}=\frac72\,\frac{g\,m\,p^2L^3\,\Delta T}{k_BT^3\mu\kappa}.
$$

In a dilute gas $\mu$ and $\kappa$ do not depend on pressure, so at fixed temperatures $\mathrm{Ra}\propto p^2L^3$. Lowering the pressure raises both $\nu$ and $\alpha$, which is where the square comes from.

Rough property values for nitrogen near 500 K are $\mu=2.6\times10^{-5}$ Pa s and $\kappa=0.039$ W/(m K). They give $\nu=289$ cm²/s, $\alpha=418$ cm²/s and a Prandtl number $\mathrm{Pr}=\nu/\alpha=0.69$. With $\beta\Delta T=100/500=0.2$,

$$
\mathrm{Ra}=\frac{981\times0.2\times5^3}{289\times418}\approx0.20 .
$$

A small Rayleigh number does not by itself say how much mixing occurs. That depends on whether the gas is heated from below or from the side.

### Heated from below

Consider a horizontal layer with its lower wall hot. The gas can rest with a linear temperature profile, and the question is whether a disturbance grows.

Measure length in $L$, time in $L^2/\alpha$, velocity in $\alpha/L$ and temperature in $\Delta T/\sqrt{\mathrm{Ra}}$. The last choice makes the two couplings equal. For disturbance velocity $\mathbf u$, with upward component $w$, and disturbance temperature $\theta$,

$$
\frac1{\mathrm{Pr}}(\partial_t\mathbf u+\mathbf u\cdot\nabla\mathbf u)
=-\nabla P+\sqrt{\mathrm{Ra}}\,\theta\,\hat{\mathbf z}+\nabla^2\mathbf u,
$$

$$
\partial_t\theta+\mathbf u\cdot\nabla\theta=\sqrt{\mathrm{Ra}}\,w+\nabla^2\theta,
\qquad \nabla\cdot\mathbf u=0 .
$$

Both $\mathbf u$ and $\theta$ vanish on the plates, and the layer is taken as periodic sideways. Multiply the first equation by $\mathbf u$, the second by $\theta$, add them and average over the volume, written $\langle\cdot\rangle$. The pressure and advection terms are divergences and average to zero. Integrating the diffusion terms by parts leaves

$$
\frac{dE}{dt}=2\sqrt{\mathrm{Ra}}\,\langle w\theta\rangle-\langle|\nabla\mathbf u|^2\rangle-\langle|\nabla\theta|^2\rangle,
\qquad
E=\tfrac12\left\langle\frac{|\mathbf u|^2}{\mathrm{Pr}}+\theta^2\right\rangle .
$$

A function that vanishes at both ends of a unit interval is a sum of sines $\sin n\pi z$. Each derivative multiplies a term's amplitude by at least $\pi$, so $\langle|\nabla f|^2\rangle\ge\pi^2\langle f^2\rangle$. Also $2w\theta\le w^2+\theta^2\le|\mathbf u|^2+\theta^2$. Hence

$$
\frac{dE}{dt}\le-(\pi^2-\sqrt{\mathrm{Ra}})\,\langle|\mathbf u|^2+\theta^2\rangle .
$$

If $\mathrm{Ra}<\pi^4\approx97$, every disturbance in this model decays, whatever its initial size. For $\mathrm{Pr}<1$ we have $\langle|\mathbf u|^2+\theta^2\rangle\ge2\,\mathrm{Pr}\,E$. The amplitude $\sqrt E$ then decays at a rate of at least $\mathrm{Pr}(\pi^2-\sqrt{\mathrm{Ra}})\,\alpha/L^2$. Here $L^2/\alpha=60$ ms, so the decay time is at most

$$
\frac{60\ \text{ms}}{0.69\,(9.87-0.45)}\approx9\ \text{ms}.
$$

The value 97 is sufficient for decay but not sharp. Solving the linear stability problem numerically gives a critical value of 1708, at a horizontal wave number of $3.12/L$. At that wave number, the computed growth rate is negative 1% below the critical value and positive 1% above it. Since $\mathrm{Ra}\propto p^2$, onset in this layer at the same temperatures needs

$$
p=1\ \text{Torr}\times\sqrt{1708/0.203}\approx92\ \text{Torr}.
$$

### Heated from the side

With vertical hot and cold walls there is no threshold. The density varies horizontally, pressure alone cannot balance the weight, and some flow exists at any $\Delta T>0$. The task is to find its strength.

In a tall slot, far from the ends, the velocity is vertical and depends only on the distance $x$ from the hot wall. Put $s=x/L-\tfrac12$. The temperature excess over the mean is $-\Delta T\,s$, and viscous force balances buoyancy:

$$
\frac{\nu}{L^2}\frac{d^2u}{ds^2}=g\beta\Delta T\,s .
$$

Integrating twice with $u(\pm\tfrac12)=0$ gives

$$
u=\frac{g\beta\Delta T L^2}{6\nu}\left(s^3-\frac s4\right).
$$

This is upward on the hot side, where $s<0$, and carries no net flow. The extremum satisfies $3s^2=\tfrac14$, so $|s|=1/(2\sqrt3)$. There $|s^3-s/4|=|s|(\tfrac14-\tfrac1{12})=|s|/6$, and

$$
u_{\max}=\frac{g\beta\Delta TL^2}{72\sqrt3\,\nu}=\frac{\mathrm{Ra}}{72\sqrt3}\,\frac\alpha L .
$$

The factor $1/(72\sqrt3)=0.0080$ matters: even at $\mathrm{Ra}=1$ the flow is much slower than $\alpha/L$. In the example,

$$
u_{\max}=0.203\times0.00802\times\frac{418}{5}\ \text{cm/s}\approx0.14\ \text{cm/s}.
$$

Gas at this speed needs 37 s to travel 5 cm, while heat diffuses over that distance in about 0.06 s.

### A bound on the extra transport

A closed cavity permits a stronger statement. Take steady two-dimensional flow between a hot wall at $x=0$ and a cold wall at $x=1$, with insulated horizontal ends. Lengths are in $L$, velocities in $\alpha/L$, and temperature, measured from the mean, is now in $\Delta T$. Write $T=\tfrac12-x+\theta$, and let $u$ and $v$ be the horizontal and vertical velocities. The heat equation $\mathbf u\cdot\nabla T=\nabla^2T$ becomes

$$
\nabla^2\theta=-u+\mathbf u\cdot\nabla\theta .
$$

Multiply by $\theta$ and average. Since $\theta$ vanishes on the side walls and has no normal derivative at the ends, the left side gives $-\langle|\nabla\theta|^2\rangle$. The last term averages to zero, so $\langle|\nabla\theta|^2\rangle=\langle u\theta\rangle$.

The Nusselt number $\mathrm{Nu}$ is the heat flux divided by its value without flow. Averaging the horizontal flux over the cavity gives

$$
\mathrm{Nu}=\langle uT-\partial_xT\rangle=1+\langle u\theta\rangle=1+\langle|\nabla\theta|^2\rangle .
$$

The term $\langle u(\tfrac12-x)\rangle$ is absent because no net flow crosses any vertical line.

Now use a stream function $\psi$ that vanishes on the boundary, with $u=\partial_y\psi$ and $v=-\partial_x\psi$. Integration by parts and the Cauchy–Schwarz inequality give

$$
\langle|\nabla\theta|^2\rangle=-\langle\psi\,\partial_y\theta\rangle
\le\langle\psi^2\rangle^{1/2}\langle|\nabla\theta|^2\rangle^{1/2},
\qquad\text{so}\qquad
\mathrm{Nu}-1\le\langle\psi^2\rangle .
$$

To bound $\psi$, multiply the steady momentum equation by $\mathbf u$ and average. Inertia and pressure drop out as before, leaving viscous dissipation equal to buoyant work:

$$
\langle|\nabla\mathbf u|^2\rangle=\mathrm{Ra}\,\langle vT\rangle .
$$

Steady advection and diffusion create no temperature outside the range set by the walls, so $|T|\le\tfrac12$. Let $U=\langle|\mathbf u|^2\rangle^{1/2}$ and $G=\langle|\nabla\mathbf u|^2\rangle^{1/2}$. Then $G^2\le\tfrac12\mathrm{Ra}\,U$. The sine-series inequality across the cavity gives $U\le G/\pi$, hence $G\le\mathrm{Ra}/(2\pi)$ and $U\le\mathrm{Ra}/(2\pi^2)$. Applied to $\psi$, whose gradient has magnitude $|\mathbf u|$, it gives $\langle\psi^2\rangle^{1/2}\le U/\pi$. The result is

$$
\mathrm{Nu}-1\le\frac{\mathrm{Ra}^2}{4\pi^6}.
$$

For $\mathrm{Ra}=0.203$ this bound is $1.1\times10^{-5}$. In the closed cavity, buoyancy raises the total heat transfer between the walls by at most about one part in $10^5$ of conduction.

The actual increase is smaller still. A numerical solution for a square cavity, with inertia included, gives $\mathrm{Nu}-1=6\times10^{-9}$. Doubling Ra multiplies this by four, as expected: at leading order the flow is proportional to Ra, $\theta$ is proportional to the flow, and the extra flux averaged over the wall is quadratic in $\theta$. The local flux is not covered by the bound: it changes at first order in Ra, by up to about $9\times10^{-5}$ of conduction in this cavity, with gains and losses that cancel along the wall. At $\mathrm{Ra}=1000$ the same calculation gives $0.118$, below its computed $\langle\psi^2\rangle=0.255$. Extending the quadratic law from small Ra would give about $0.15$, so by then the law overestimates the increase.

These results are for a closed cavity. With a purge flow the temperature also varies along the channel, and the buoyant flow can then change the flux at each wall already at first order in Ra. Its size depends on the inlet conditions. For a stretch of the slot one gap long, purged upward at 100 cm/s, with a fixed parabolic inlet velocity and gas entering at the mean temperature, the change is about $9\times10^{-5}$ of the conductive flux, an increase at the hot wall and an equal decrease at the cold one. Gas entering at 450 K gives $+1.3\times10^{-4}$ and $-4\times10^{-5}$. The change is concentrated near the inlet, so averaged over three gaps it is less than half as large. This is still small, but above the closed-cavity bound and far above $6\times10^{-9}$. In the closed cavity, at fixed temperatures and shape, the weak-flow effect grows as $p^4L^6$, much faster than Ra itself. The bound still guarantees an increase below 1% up to $\mathrm{Ra}\approx6.2$, which is about 5.5 Torr for these walls.

### Does a heavy precursor change the answer?

A precursor vapour can be heavier than nitrogen and diffuse more slowly than heat. Choose a mole fraction of 0.05 at one side wall and zero at the other, a molecular mass five times that of nitrogen, and a diffusivity $D=\alpha/3$. At fixed $p$ and $T$, density follows the mean molecular mass, so the relative density contrast is $0.05\times(5-1)=0.2$. This is measured against pure nitrogen, as is $\nu$. The heavier mixture also enlarges the thermal contrast: with the precursor at the cold wall, the wall densities differ by $1.2\times\tfrac{500}{450}-\tfrac{500}{550}=0.42$ of the nitrogen density rather than $0.40$. The drive below is therefore about 6% low and the bound about 11% low, which does not change its leading digit.

In the worst case the two forces add, and the drive becomes $g(0.2+0.2)L^3/(\nu\alpha)=0.41$. The scaled concentration also stays within $\pm\tfrac12$, so the bound on $\psi$ holds with this combined drive. In the concentration equation, advection is stronger relative to diffusion by the factor $\alpha/D=3$, which enters the transport bound squared:

$$
\text{relative extra precursor transport}\le\frac{(3\times0.405)^2}{4\pi^6}\approx4\times10^{-4}.
$$

For a passive tracer with this diffusivity, in the square-cavity flow at doubled Ra, the computed increase, averaged over the wall, is $2\times10^{-7}$; locally the flux changes by up to about $6\times10^{-4}$. The conclusion survives for side walls. A heavy vapour lying above a lighter gas is a different arrangement, which this bound does not cover.

### What moves the gas instead?

Weak buoyancy does not mean still gas. A chosen purge speed of 100 cm/s exceeds the slot's buoyant speed by a factor of about 700. There is also thermal creep: a rarefied gas slides along a wall whose temperature varies along its length.

To estimate it, let $\mathbf c$ be molecular velocity in units of $v_T=\sqrt{2k_BT/m}$. With a temperature gradient along $x$ and a sliding speed $Sv_T$, the velocity distribution near the wall is approximately

$$
f=f_0\left[1+2Sc_x-Bc_x\left(c^2-\tfrac52\right)\right],
$$

where $f_0$ is the Maxwell distribution and $B$ measures the heat flux. Maxwell's estimate uses this bulk form right up to the wall. Molecules leaving a diffusely scattering wall carry no average tangential momentum. Without shear stress, the arriving ones must carry none either. In their momentum flux, weighted by $|c_z|c_x^2f_0$, the averages of $c_x^2$, $c_y^2$ and $c_z^2$ are $\tfrac32$, $\tfrac12$ and $1$. Thus $2S=B(3-\tfrac52)$, or $S=B/4$.

The heat flux follows from the same distribution. It is measured relative to the moving gas, so the energy carried along by the sliding itself is left out and only the $B$ term contributes. Since $\tfrac12mnv_T^2=p$ for number density $n$, and the Maxwell averages are $\langle c^4\rangle=\tfrac{15}4$ and $\langle c^6\rangle=\tfrac{105}8$,

$$
q_x=-pv_TB\,\tfrac13\left(\tfrac{105}8-\tfrac52\cdot\tfrac{15}4\right)=-\tfrac54\,pv_TB .
$$

Setting $q_x=-\kappa_{\rm tr}\,dT/dx$, where $\kappa_{\rm tr}$ is the conductivity due to translational motion, gives a creep speed $v_TB/4=\kappa_{\rm tr}(dT/dx)/(5p)$, directed towards the hot end. The first kinetic-theory approximation $\kappa_{\rm tr}=\tfrac{15}4(k_B/m)\mu$ turns this into

$$
u_{\rm creep}=\frac34\,\frac{\nu}{T}\frac{dT}{dx}
=0.75\times\frac{289}{500}\times20\ \text{cm/s}\approx8.7\ \text{cm/s}.
$$

This applies to an end wall whose temperature changes by 100 K over 5 cm. It is about 64 times the buoyant speed, though only 9% of the purge speed. Maxwell's estimate ignores the layer, a few mean free paths thick, where the distribution departs from the bulk form. In the BGK kinetic model, resolving that layer raises the creep speed by a factor of about 1.5, which would give about 13 cm/s here. Near such a wall creep, not buoyancy, is therefore the larger of the two thermally driven motions. The flow it drives dies away with distance: in a tall two-dimensional slot it falls below the buoyant speed between one and one and a half gaps from the end wall.

Its mixing can be estimated from $\mathrm{Nu}-1\le\langle\psi^2\rangle$, which needs impermeable walls but not the absence of slip. If the gas nowhere moves faster than the creep speed, then $|\psi|\le\mathrm{Pe}/2$, because no point is farther than $L/2$ from a side wall. Here $\mathrm{Pe}=u_{\rm creep}L/\alpha=0.10$ for heat and $0.31$ for the precursor. The corresponding limits $\mathrm{Pe}^2/4$ are 0.3% and 2.4%, or about 0.6% and 6% with the larger creep speed. They rest on that assumption about the speed, which I have not proved, and they are far from sharp. A numerical solution without inertia for a square cavity, with both end walls sliding at the creep speed, gives an increase of $2\times10^{-5}$ for heat and $1.6\times10^{-4}$ for the precursor, or $3.6\times10^{-4}$ with the larger creep speed. These are wall averages. Locally the change is first order in Pe and reaches roughly 1.5% for the precursor, or about 2% with the larger speed. A concentration gradient along an end wall drives a similar sliding, called diffusion slip. A rough estimate for the precursor above is 1.7 cm/s, between the buoyant and the creep speed.

### How far does the model represent a reactor?

The pressure, gap and temperatures are chosen values, and other chambers can be judged by the scaling of Ra. With a 1 cm gap and the same pressure and temperatures, Ra falls by a factor of 125, to about 0.002.

The value of Ra also rests on uniform gas properties. If $\mu$ and $\kappa$ each vary roughly as $T^{0.7}$, evaluating them, the density and $\beta=1/T$ at the wall temperatures, 450 and 550 K, gives Ra of 0.32 and 0.13. Even 0.32 leaves the side-heating bound near $3\times10^{-5}$. Molecular vibration, omitted from $c_p$, adds about 1.5% to it. The mean free path is about 0.1 mm, or 0.2% of the gap, so a continuum description is reasonable. For diffusely scattering walls, velocity slip raises the slot speed by about 1%, and the temperature jump at the walls lowers the conductive flux by about 0.6%, far more than buoyancy changes it.

The conclusion fails when pressure or size rises enough. At 760 Torr, with the same walls and temperatures, the formula gives $\mathrm{Ra}\approx1.2\times10^5$, far above the onset value for heating from below. At 1 Torr, these estimates leave the purge flow and diffusion as the main carriers of precursor through the gas between side walls. Averaged over a wall of the closed cavity, creep is a small correction, and two effects left out above are larger. Thermal diffusion drives a heavy precursor towards the cold wall: a rough thermal diffusion factor $\alpha_T$ of 0.4 to 0.7 changes the flux across the gap by about $\tfrac12\alpha_T\ln(550/450)$, or 4 to 7%. If the precursor is taken up at one wall without releasing gas, the resulting drift adds $-\ln(0.95)/0.05-1\approx2.6\%$. Both of these far exceed the buoyancy bound; the wall-averaged creep effect on the precursor in a closed square cavity lies below that bound, only just with the larger creep speed, but far above the computed buoyant increase of $2\times10^{-7}$. Its local effect of 1 to 2% is comparable to the drift term. Most of the values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
Pressure: 1 Torr
Mean temperature: 500 K
Temperature difference: 100 K
Wall distance: 5 cm
Viscosity (rough input): 2.6e-05 Pa s
Thermal conductivity (rough input): 0.039 W/(m K)
Density: 0.000898 kg/m3
Heat capacity, 7/2 k per molecule: 1039 J/(kg K)
Kinematic viscosity: 289 cm2/s
Thermal diffusivity: 418 cm2/s
Prandtl number: 0.693
Rayleigh number: 0.203
Rayleigh number with properties at 450 K: 0.322
Rayleigh number with properties at 550 K: 0.133
Energy bound for decay, pi^4: 97.4
Computed critical Rayleigh number: 1707.8
Critical wave number times L: 3.116
Pressure for onset from below: 91.8 Torr
Longest disturbance decay time (bound): 9.17 ms
Slot peak speed factor, 1/(72 sqrt 3): 0.00802
Buoyant peak speed in tall slot: 0.136 cm/s
Square cavity peak grid speed: 0.065 cm/s
Thermal diffusion time L^2/alpha: 59.8 ms
Buoyant crossing time L/speed: 36.8 s
Upper bound on Nu-1: 1.07e-05
Computed Nu-1 in square cavity: 6e-09
Computed mean psi^2 in square cavity: 1.2e-08
Computed Nu-1 at Ra=1000: 0.118
Computed mean psi^2 at Ra=1000: 0.255
Purge speed (chosen): 100 cm/s
Buoyant speed / purge speed: 0.00136
Precursor mole fraction (chosen): 0.05
Precursor/nitrogen mass ratio (chosen): 5
alpha / precursor diffusivity (chosen): 3
Density contrast from precursor: 0.2
Combined buoyancy drive, as Ra: 0.405
Upper bound on extra precursor transport: 0.000385
Computed extra precursor transport: 2.2e-07
Creep coefficient from velocity sum: 0.75
Thermal creep speed: 8.68 cm/s
Creep speed / buoyant speed: 63.9
Creep speed / purge speed: 0.0868
Creep Peclet number, heat: 0.104
Creep Peclet number, precursor: 0.312
Effective molecular diameter: 3.49 angstrom
Mean free path: 0.959 1e-4 m
Knudsen number: 0.00192
Vibrational quantum (rough input): 0.29 eV
Neglected vibrational heat capacity: 1.5 %
```
